# Echo collapse and revival of an electron spin in GaAs dots

One electron in a GaAs quantum dot sits in a field $B$ along $z$. Its spin is prepared in the transverse plane, evolves freely for a time $\tau$, receives an ideal $\pi$ pulse about $x$, and evolves for another $\tau$. The echo amplitude $W$ is the remaining transverse polarization relative to its initial value. The nuclei are $^{69}$Ga, $^{71}$Ga and $^{75}$As, all with spin $I=3/2$, and they are unpolarized. The problem is to find how $W$ depends on $\tau$ and $B$, and which part of the hyperfine coupling is responsible.

Hamiltonians are divided by $\hbar$, so couplings are angular frequencies. Spin operators are dimensionless. With $\Omega=|g|\mu_BB/\hbar$ and the nuclear Larmor frequencies $\omega_k=\gamma_kB$,

$$H=\Omega S_z+\sum_k a_k\,\mathbf S\cdot\mathbf I_k-\sum_k\omega_kI_{kz}.$$

In GaAs $g$ is negative, which reverses the sign of the first term. This does not affect the result, because $W$ will contain only $\Omega^2$.

The contact coupling of a nucleus of species $a$ is $a_k=(A_a/\hbar)v_0|\psi(\mathbf r_k)|^2$, where $v_0$ is the unit-cell volume and $\psi$ the normalized envelope function. The Overhauser field is $\mathbf h=\sum_ka_k\mathbf I_k$.

## (a) The electron splitting

**Find the width of the Overhauser field, and the electron splitting to second order in its transverse part, for $|\mathbf h|\ll\Omega$.**

For unpolarized spins $\langle I_{kx}^2\rangle=I(I+1)/3$, and different nuclei are uncorrelated. Let $x_a$ be the number of nuclei of species $a$ per cell, and define the effective number of cells by $1/N=v_0\int|\psi|^4d^3r$. Then $\sum_{k\in a}a_k^2=x_aA_a^2/(\hbar^2N)$, and each Cartesian component from species $a$ has variance

$$\sigma_a^2=\frac{x_aA_a^2}{\hbar^2N}\,\frac{I(I+1)}{3}.$$

With $h_\pm=h_x\pm ih_y$, the coupling is $S_zh_z+\tfrac12(S_+h_-+S_-h_+)$. The second part flips the electron at an energy cost of about $\Omega$. Starting from spin up, the virtual flip down and back gives the shift $h_-h_+/(4\Omega)$. Starting from spin down, the denominator has the opposite sign and the shift is $-h_+h_-/(4\Omega)$. Both are contained in

$$S_z\frac{h_-h_++h_+h_-}{4\Omega}+\frac{h_-h_+-h_+h_-}{8\Omega}
=S_z\frac{h_x^2+h_y^2}{2\Omega}-\sum_k\frac{a_k^2}{4\Omega}I_{kz}.$$

The last step uses $h_-h_++h_+h_-=2(h_x^2+h_y^2)$ and $[I_-,I_+]=-2I_z$. The last term does not involve the electron spin. It shifts a nuclear frequency by $a_k^2/(4\Omega)$, which is smaller than the Knight shift $a_k/2$ by the factor $a_k/(2\Omega)$, and it is dropped.

With many nuclei, $\mathbf h$ may be treated as a classical Gaussian field. The splitting is then the length of the total field:

$$\sqrt{(\Omega+h_z)^2+|h|^2}\simeq\Omega+h_z+\frac{|h|^2}{2\Omega},\qquad h=h_x+ih_y.$$

The next term is $-h_z|h|^2/(2\Omega^2)$, of relative size $h_z/\Omega$. Using the splitting alone also assumes that the electron follows the slowly turning field, which requires $\omega_k\ll\Omega$.

## (b) The frequencies in the quadratic term

**Let the nuclei precess. At which frequencies does the splitting oscillate?**

The nuclear Zeeman term gives $\dot I_+=i[-\omega I_z,I_+]=-i\omega I_+$. All nuclei of one species therefore turn together, $h(t)=\sum_ah_ae^{-i\omega_at}$, and with $\omega_{ab}=\omega_a-\omega_b$

$$|h(t)|^2=\sum_a|h_a|^2+2\,\mathrm{Re}\sum_{a<b}h_ah_b^*e^{-i\omega_{ab}t}.$$

Each species alone contributes a constant, because precession about $z$ does not change the length of its transverse field. Two species beat: their fields add when parallel and subtract when opposite. Division by $2\Omega$ gives a splitting modulation of amplitude $|h_ah_b|/\Omega$ at $|\omega_{ab}|$. At this order there is no oscillation at a single Larmor frequency.

This was tested on the unexpanded square root with $h_z=0$, $|h_a|=\sqrt2\,\sigma_a$ and the dot parameters of part (f). The fitted amplitudes at the three differences were 0.999 of the predicted ones. The largest fitted amplitude at a single Larmor frequency was $2.4\times10^{-6}$ of the smallest difference amplitude. This is leakage from the finite fit window: the square root depends on the transverse field only through $|h|^2$, so it contains only combinations of difference frequencies at every order.

## (c) The phase left by the echo

**Find the phase $\phi$ that the echo does not remove.**

The $\pi$ pulse reverses the sign with which the splitting enters the phase. Let $f=+1$ for $0<t<\tau$ and $f=-1$ for $\tau<t<2\tau$. Every constant part of the splitting cancels: $\Omega$, $h_z$ and $\sum_a|h_a|^2/(2\Omega)$. For an oscillating part the required integral is

$$F(\omega)=\int_0^{2\tau}f(t)e^{-i\omega t}dt
=\frac{(1-e^{-i\omega\tau})-(e^{-i\omega\tau}-e^{-2i\omega\tau})}{i\omega}
=\frac{(1-e^{-i\omega\tau})^2}{i\omega}.$$

Since $1-e^{-i\omega\tau}=2i\sin(\omega\tau/2)\,e^{-i\omega\tau/2}$,

$$F(\omega)=\frac{4i}{\omega}\sin^2\!\frac{\omega\tau}{2}\;e^{-i\omega\tau},\qquad
\phi=\frac1{2\Omega}\sum_{a\ne b}h_ah_b^*F(\omega_{ab}).$$

The phase is real because $F(-\omega)=F(\omega)^*$.

## (d) The average over nuclear fields

**Average $e^{i\phi}$ over the Gaussian fields and obtain $W$ in closed form.**

Both components of $h_a$ have variance $\sigma_a^2$, so write $h_a=\sqrt2\,\sigma_az_a$, where $z_a$ has probability density $e^{-|z_a|^2}/\pi$ in the complex plane. Then

$$\phi=\sum_{a\neq b}z_b^*T_{ba}z_a,\qquad T_{ba}=\frac{\sigma_a\sigma_b}{\Omega}F(\omega_{ab}),\qquad T_{aa}=0.$$

The matrix $T$ is Hermitian. A unitary change of variables diagonalizes it and leaves the density unchanged, so $\phi=\sum_j\lambda_j|u_j|^2$. Each $s=|u_j|^2$ has density $e^{-s}$, and

$$\langle e^{i\lambda s}\rangle=\int_0^\infty e^{-(1-i\lambda)s}ds=\frac1{1-i\lambda},\qquad
W=\prod_j\frac1{1-i\lambda_j}=\frac1{\det(1-iT)}.$$

The phase of $F$ separates, because $e^{-i\omega_{ab}\tau}=e^{i\omega_b\tau}e^{-i\omega_a\tau}$. Hence $T=iDKD^\dagger$, with $D$ the diagonal matrix of the phases $e^{i\omega_a\tau}$ and

$$K_{ba}=\frac{4\sigma_a\sigma_b}{\Omega\,\omega_{ab}}\sin^2\!\frac{\omega_{ab}\tau}{2}.$$

This $K$ is real and antisymmetric, since $\omega_{ab}$ changes sign on exchange. As $D$ is unitary, $\det(1-iT)=\det(1+K)$. With $p=K_{12}$, $q=K_{13}$, $r=K_{23}$,

$$\begin{vmatrix}1&p&q\\-p&1&r\\-q&-r&1\end{vmatrix}
=(1+r^2)-p(-p+qr)+q(pr+q)=1+p^2+q^2+r^2.$$

The terms $\pm pqr$ cancel, and

$$\boxed{W(2\tau)=\left[1+\sum_{a<b}\left(\frac{4\sigma_a\sigma_b}{\Omega\,\omega_{ab}}\right)^2\sin^4\!\frac{\omega_{ab}\tau}{2}\right]^{-1}}$$

## (e) Collapse, revival and the role of the field

**Find the short-time law, the field dependence of the depth, and the condition for revival.**

For $|\omega_{ab}|\tau\ll1$ the sine equals its argument, so $K_{ba}\simeq\sigma_a\sigma_b\omega_{ab}\tau^2/\Omega$ and

$$W\simeq\frac1{1+(\tau/\tau_c)^4},\qquad \tau_c^{-4}=\sum_{a<b}\left(\frac{\sigma_a\sigma_b\omega_{ab}}{\Omega}\right)^2.$$

Both $\omega_{ab}$ and $\Omega$ are proportional to $B$, so $\tau_c$ does not depend on the field. A stronger field weakens the quadratic term but makes it vary faster, and the two effects cancel at short times.

At fixed $B\tau$ the sines are fixed and each prefactor scales as $B^{-2}$, so $1/W-1\propto B^{-4}$. At high field the beating reverses before much phase has accumulated, and there is no deep collapse.

The echo returns completely when every $\omega_{ab}\tau$ is a multiple of $2\pi$. The nuclear fields then have the same relative orientations at the start, at the pulse and at the end, and the two halves contribute equal phases that cancel. For three species this requires commensurate differences; otherwise revivals are partial.

## (f) Numbers for a gated dot

**Evaluate the result for $|g|=0.44$, $N=10^6$, $B=0.2$ T.**

The inputs are $A_a=74$, 96 and 86 µeV (in the order $^{69}$Ga, $^{71}$Ga, $^{75}$As) and $x_a=0.604,\ 0.396,\ 1$. These constants are the ones usually quoted for the volume per atom. Per two-atom cell, as $v_0$ is defined here, the GaAs values are about half as large, roughly 37, 48 and 43 µeV, which gives about 5 T at full polarization. Since $\sigma_a\propto A_a/\sqrt N$, the numbers below describe a small GaAs dot of $2.5\times10^5$ cells. For a GaAs dot of $10^6$ cells every $\sigma_a$ is halved, $\tau_c$ is doubled and $1/W-1$ is 16 times smaller. For $^{69}$Ga,

$$\hbar\sigma=74\ \text{µeV}\times\sqrt{0.604\times1.25/10^6}=64.3\ \text{neV}.$$

The others are 67.5 and 96.2 neV. The variances add, so the total width is the root of the sum of squares, 134 neV, or 5.3 mT. The electron frequency is 1.232 GHz, and $\hbar\Omega=|g|\mu_BB=5.09$ µeV. With $\gamma/2\pi=10.25$, 13.02 and 7.32 MHz/T, the differences and the prefactors $4\sigma_a\sigma_b/(\Omega|\omega_{ab}|)$ are:

| Pair | Difference (MHz) | Prefactor |
|---|---|---|
| 69Ga–71Ga | 0.554 | 1.488 |
| 69Ga–75As | 0.586 | 2.003 |
| 71Ga–75As | 1.140 | 1.082 |

*Collapse.* Each short-time coefficient is the prefactor times $(\omega_{ab}/2)^2$, which gives 4.51, 6.79 and 13.88 µs$^{-2}$. The sum of their squares is 259 µs$^{-4}$, so $\tau_c=259^{-1/4}=0.249$ µs. The last pair dominates the initial decay. The full formula reaches $W=1/2$ slightly later, at 0.287 µs, because $\sin^2x<x^2$.

*Minimum.* At $\tau=0.869$ µs the two slower beats have $\sin^2$ close to 1, while the fastest has completed nearly one period and contributes almost nothing. The sum is $1.483^2+2.001^2=6.20$, so $W=1/7.20=0.139$.

*Revival.* The differences are nearly in the ratio 1:1:2. At $\tau=1.749$ µs the beats have completed 0.969, 1.025 and 1.994 periods. The values of $|K|$ are about 0.014, 0.012 and 0.0004, which gives $W=0.9997$ at the total time 3.50 µs. The mismatch grows with each period: within this model the third, sixth and ninth revivals reach 0.974, 0.728 and 0.407.

*Field.* With the other parameters held fixed, the minimum of $W$ is 0.010, 0.139, 0.72 and 0.976 at 0.1, 0.2, 0.4 and 0.8 T. From 0.1 to 0.2 T, $1/W-1$ falls from 99 to 6.2, the expected factor of 16. Halving all $\sigma_a$ has the same effect on the depth as doubling $B$, so a GaAs dot of $10^6$ cells has minima 0.139 at 0.1 T and 0.72 at 0.2 T.

## (g) Is the beating really the cause?

**Test the reduction to the quadratic term, and decide what nuclei of the same species do when their couplings differ.**

The spin-1/2 dynamics was integrated in the full rotating field, including $h_z$ and real electron flips, for 400 random fields. At the minimum the mean echo was 0.142, against 0.139 from the quadratic phase with the same fields. At the revival the values were 0.998 and 1.000. When the three Larmor frequencies were set equal, with the same fields and the same $\tau$ as at the minimum, the echo was 0.998. The transverse field was still present, but without beating it caused no collapse.

The classical picture leaves out the action of the electron on the nuclei. For a single species, the effective Hamiltonian in the two electron states is $\pm V-\omega J_z$, where $J_z=\sum_kI_{kz}$ and

$$V=\frac12\left[\Omega+\sum_ka_kI_{kz}+\frac{h_x^2+h_y^2}{2\Omega}\right].$$

Since $h_x^2+h_y^2=\tfrac12(h_+h_-+h_-h_+)$ raises one spin whenever it lowers another, $V$ commutes with $J_z$. After the pulse $V$ changes sign, and $e^{iV\tau}e^{-iV\tau}=1$. Knight shifts and electron-mediated flip-flops are undone together, even for unequal $a_k$, within this effective Hamiltonian. With different Larmor frequencies the Zeeman term no longer commutes with $V$, and the cancellation fails.

A fully quantum calculation with two spin-3/2 nuclei tested this, in arbitrary frequency units with $\Omega=1000$, couplings 1 and 0.999, and $\tau=2000$. Equal Larmor frequencies of 0.01 gave $W=1.00000$; changing one to 0.0115 gave 0.171. In a separate weak-loss case there was one nucleus per species, with equal couplings, so that the Knight shifts drop out. The quantum loss $1-W$ was $3.531\times10^{-4}$, and the leading term of the formula, $\sum_{a<b}K_{ab}^2$, gave the same to four figures.

## (h) Two dots and real devices

**Extend the result to a singlet-triplet qubit, and estimate what real devices change.**

With the exchange coupling off, a qubit made of $\uparrow\downarrow$ and $\downarrow\uparrow$ in two dots acquires the difference of the two single-dot phases. If the nuclear baths are independent, the average factorizes. Both factors are real, so $W_{ST_0}=W_LW_R$. For two equal dots the minimum above becomes $0.139^2=0.019$; for two GaAs dots of $10^6$ cells each it is $0.72^2=0.52$ at the same field.

The field width used above, 5.3 mT, is about twice or more that of a usual gated GaAs dot of one to a few million cells. In such dots the collapse is shallow at 0.2 T and becomes deep near 0.1 T, the range in which collapses and revivals on the microsecond scale have been measured. One sensitive assumption is that the electron quantization axis is parallel to $B$. An anisotropic $g$ tensor can tilt it by a small angle $\theta$, and the splitting then contains the linear term $\theta h_x(t)$. Its echo phase has variance $\theta^2\sum_a\sigma_a^2|F(\omega_a)|^2$, with $F$ now taken at single Larmor frequencies. At the first revival $K\approx0$, so this term acts alone. The Larmor frequencies 2.050, 2.604 and 1.464 MHz give 3.59, 4.55 and 2.56 periods in 1.749 µs, all near half-integers, where $\sin^2(\omega_a\tau/2)$ is near its maximum. For $\theta=0.01$ the three contributions to the variance are about 0.08, 0.06 and 0.38, and the revival drops to $e^{-0.52/2}\approx0.77$. The angle is an assumed value, and the variance scales as $\theta^2\sigma^2$: $\theta=0.03$ leaves about 0.10, while halved widths at $\theta=0.01$ give 0.94. The field direction therefore matters when revival heights are compared with the formula.

Nuclear quadrupole shifts spread the Larmor frequencies within each species. Splitting a species into frequency groups leaves $W=1/\det(1+K)$ valid, with a larger antisymmetric $K$. An assumed Gaussian spread of 3 kHz rms over the whole of each species lowers the first revival to 0.964. For $I=3/2$ a first-order quadrupole shift leaves the central transition, with weight 0.4, unmoved; a 3 kHz spread of the satellites alone gives 0.978.

The other neglected effects are judged here only by their control parameters or by rough estimates. The expansion parameter $\sigma/\Omega$ is 0.026, the Knight shift for a coupling $A_a/(\hbar N)$ is at most 0.021 of the smallest difference frequency with the inputs as entered, or 0.042 for the equivalent GaAs dot of $2.5\times10^5$ cells (two to three times more at the centre of a dot with a Gaussian lateral envelope), and the nuclear Zeeman energy is about $10^{-3}$ of $k_BT$ at 0.1 K. Dipolar flip-flops change $h_z$ in time, and the loss grows as $\tau^4$. A crude estimate with a generous prefactor gives $4\times10^{-3}$ at the first revival, which should be read as an upper figure. An envelope $\exp[-(2\tau/30\ \mu\mathrm{s})^4]$, of the size measured in gated dots, corresponds to a loss of $2\times10^{-4}$ at the first revival, 0.015 at the third and of order one at the ninth. The later revival heights in part (f) therefore describe the ideal model, not a device. The numerical output below lists the remaining digits.

## Table of computed values

```
Inputs: |g| = 0.44, N = 1.0e+06 cells, B = 0.2 T
69Ga: gamma/2pi 10.25 MHz/T, A 74.0 ueV, x 0.604, sigma 64.3 neV, Larmor 2.050 MHz
71Ga: gamma/2pi 13.02 MHz/T, A 96.0 ueV, x 0.396, sigma 67.5 neV, Larmor 2.604 MHz
75As: gamma/2pi 7.32 MHz/T, A 86.0 ueV, x 1.0, sigma 96.2 neV, Larmor 1.464 MHz
Total sigma per axis: 133.9 neV = 5.26 mT
Free-induction time sqrt2/sigma: 6.95 ns
Electron Zeeman frequency: 1.232 GHz
Difference 69Ga-71Ga: 0.5540 MHz, peak |T| = 1.488
Difference 69Ga-75As: 0.5860 MHz, peak |T| = 2.003
Difference 71Ga-75As: 1.1400 MHz, peak |T| = 1.082
Short-time collapse constant tau_c: 0.249 us
W = 1/2 first reached at tau = 0.287 us
Minimum: tau = 0.869 us, W = 0.1388
Revival 1: tau = 1.749 us, total time 3.498 us, W = 0.9997
Revival 3: tau = 5.247 us, total time 10.493 us, W = 0.9736
Revival 6: tau = 10.488 us, total time 20.976 us, W = 0.7277
Revival 9: tau = 15.709 us, total time 31.418 us, W = 0.4068
B = 0.1 T: minimum W = 0.0100, first revival tau = 3.498 us
B = 0.2 T: minimum W = 0.1388, first revival tau = 1.749 us
B = 0.4 T: minimum W = 0.7205, first revival tau = 0.875 us
B = 0.8 T: minimum W = 0.9763, first revival tau = 0.437 us
Two equal dots (S-T0), minimum W: 0.0193
Monte Carlo W at half, minimum, revival: 0.4994, 0.1384, 0.9997
Full dynamics at minimum, 400 fields: 0.1423; quadratic phase, same fields: 0.1385; rms difference 0.098
Full dynamics at revival, 400 fields: 0.9984; quadratic phase, same fields: 0.9997; rms difference 0.004
Full dynamics, equal Larmor frequencies, W: 0.9983
Splitting fit: difference amplitudes / predicted: 0.9990, 0.9991, 0.9991
Largest single-Larmor amplitude / smallest difference one: 2.4e-06
Quantum echo loss, three spins: 3.5309e-04, formula 3.5308e-04
Quantum pair: same species W = 1.00000, different species W = 0.171
Depth ratio (1/W-1) for B and 2B at fixed B*tau: 16.000
Neglected: sigma/Om = 0.0263
Neglected: Larmor spread 3 kHz rms lowers first revival to 0.9641
Neglected: g-axis tilt 0.01 rad multiplies W by as little as 0.7574
Neglected: Knight shift / smallest difference = 0.0210
Neglected: dipolar flip-flop loss at revival, order 4e-03
Neglected: nuclear Zeeman/kT at 0.1 K = 1.2e-03
```
